# The Wood–Boring, Cowan–Griffin and Koelling–Harmon radial equation

## Premises and result

**Units and energy zero.** Hartree atomic units are used, so $c=1/\alpha$, which is 137.036. The energy $E$ is measured from the rest energy. The operators are $\mathbf p=-i\nabla$, $\mathbf l=\mathbf r\times\mathbf p$ and $\mathbf s=\boldsymbol\sigma/2$, and a prime means $d/dr$. For an electron with potential energy $V$, the upper and lower two-spinors $\varphi$ and $\chi$ obey the Dirac equation

$$c\,\boldsymbol\sigma\cdot\mathbf p\,\chi=(E-V)\varphi,\qquad c\,\boldsymbol\sigma\cdot\mathbf p\,\varphi=2Mc^2\chi,\qquad M=1+\frac{E-V}{2c^2}.\tag{1}$$

**Why one may divide by $M$.** Take $V(r)$ real, local, spherical, smooth for $r>0$ and independent of spin and energy. Let $V\le0$ and $V\to0$ at infinity. At the origin there is a point nucleus, $rV\to-Z$ and $r^2V'\to Z$, with $Z<c$. For bound states with $-2c^2<E<0$ it follows that $M\ge1+E/2c^2>0$ at every radius. Also $M'=-V'/2c^2$.

**What is to be shown.** The large radial component $P$, which is $r$ times the radial factor of $\varphi$, obeys

$$P''-\frac{l(l+1)}{r^2}P-\frac{M'}{M}\Big(P'+\frac{\kappa}{r}P\Big)=2M(V-E)P,\tag{2}$$

with $\kappa=-l-1$ for $j=l+\tfrac12$ and $\kappa=l$ for $j=l-\tfrac12$. Averaging the coefficients over the shell gives the scalar equation

$$P''-\frac{l(l+1)}{r^2}P-\frac{M'}{M}\Big(P'-\frac{P}{r}\Big)=2M(V-E)P.\tag{3}$$

The remainder is the spin–orbit operator

$$\xi\,\mathbf l\cdot\mathbf s,\qquad \xi=\frac{V'}{2M^2c^2r}=-\frac{M'}{M^2r}.\tag{4}$$

Let $P_0$ be a real bound solution of (3) with energy $E_0$, and let $M_0$ and $\xi_0$ be taken at $E_0$. For $l\ge1$ the first-order splitting $E_{l+1/2}-E_{l-1/2}$ is

$$\Delta^{(1)}=\big(l+\tfrac12\big)\langle\xi\rangle,\qquad \langle\xi\rangle=\frac1N\int_0^\infty\xi_0P_0^2\,dr,\tag{5}$$

where the norm is

$$N=\int_0^\infty\Big[P_0^2+\frac{(P_0'-P_0/r)^2+l(l+1)P_0^2/r^2}{4M_0^2c^2}\Big]dr.\tag{6}$$

## Route 1: separate the angles, then eliminate

**Where $\kappa$ comes from.** The spinor spherical harmonics $\Omega_{\kappa m}$ are taken with phases such that

$$\boldsymbol\sigma\cdot\mathbf l\,\Omega_{\kappa m}=-(\kappa+1)\Omega_{\kappa m},\qquad \boldsymbol\sigma\cdot\hat{\mathbf r}\,\Omega_{\kappa m}=-\Omega_{-\kappa m}.$$

The product rule for Pauli matrices gives $(\boldsymbol\sigma\cdot\mathbf r)(\boldsymbol\sigma\cdot\mathbf p)=-ir\,\partial_r+i\boldsymbol\sigma\cdot\mathbf l$. Multiply from the left by $\boldsymbol\sigma\cdot\hat{\mathbf r}/r$ and use $(\boldsymbol\sigma\cdot\hat{\mathbf r})^2=1$. For any radial function $f$ the result is

$$\boldsymbol\sigma\cdot\mathbf p\,\frac fr\,\Omega_{\kappa m}=\frac ir\Big(f'+\frac\kappa rf\Big)\Omega_{-\kappa m}.$$

Insert $\varphi=(P/r)\Omega_{\kappa m}$ and $\chi=i(Q/r)\Omega_{-\kappa m}$ into (1). The factor $i$ makes the radial pair real:

$$P'+\frac\kappa rP=2Mc\,Q,\qquad Q'-\frac\kappa rQ=\frac{V-E}{c}P.\tag{7}$$

**The elimination, written out.** Solve the first equation for $Q$ and put it into the second:

$$\Big(\frac d{dr}-\frac\kappa r\Big)\Big[\frac1M\Big(P'+\frac\kappa rP\Big)\Big]=2(V-E)P.$$

The derivative of $1/M$ contributes $-(M'/M^2)(P'+\kappa P/r)$. In the other terms the two products $\kappa P'/r$ cancel:

$$\Big(\frac d{dr}-\frac\kappa r\Big)\Big(\frac d{dr}+\frac\kappa r\Big)P=P''-\frac{\kappa(\kappa+1)}{r^2}P.$$

Both $\kappa=l$ and $\kappa=-l-1$ give $\kappa(\kappa+1)=l(l+1)$. Multiplication by $M$ yields (2).

**Why the average is $-1$.** At a given $E$, the two equations (2) of a shell differ in one term, and that term is linear in $\kappa$. The level $j=l+\tfrac12$ holds $2l+2$ states and the level $j=l-\tfrac12$ holds $2l$. With these weights $2j+1$,

$$\bar\kappa=\frac{(2l+2)(-l-1)+2l\cdot l}{4l+2}=-1.$$

Replacing $\kappa$ by $\bar\kappa$ in (2) gives (3). For $l=0$ the single value of $\kappa$ is $-1$, so (2) and (3) coincide.

**The order of the steps matters.** Setting $\kappa=-1$ already in (7) would turn $\kappa(\kappa+1)$ into zero and give the $s$-wave equation for every $l$. The centrifugal term has to be written as $l(l+1)/r^2$ before the average is taken.

**Why the remainder is $\xi\,\mathbf l\cdot\mathbf s$.** Write $\kappa=-1-2\lambda$. Since $\boldsymbol\sigma\cdot\mathbf l=2\,\mathbf l\cdot\mathbf s$, the number $\lambda$ is the eigenvalue of $\mathbf l\cdot\mathbf s$:

$$\lambda_+=\frac l2\quad\big(j=l+\tfrac12\big),\qquad\lambda_-=-\frac{l+1}2\quad\big(j=l-\tfrac12\big).$$

Divide (2) by $-2M$ and collect the derivatives:

$$-\Big(\frac{P'}{2M}\Big)'+\Big[\frac{l(l+1)}{2Mr^2}-\frac{M'}{2M^2r}+V+\lambda\xi\Big]P=EP.\tag{8}$$

At $\lambda=0$ this is (3). The rest is the potential term $\lambda\xi$, with $\xi$ as in (4).

**One power of $M$ or two?** Dividing (2) by $-2$ instead gives the Wood–Boring and Cowan–Griffin arrangement, a Schrödinger equation with mass–velocity and Darwin terms:

$$-\frac{P''}2+\Big[\frac{l(l+1)}{2r^2}+V-\frac{(E-V)^2}{2c^2}\Big]P-\frac{V'}{4Mc^2}\Big(P'-\frac Pr\Big)+\lambda M\xi P=EP.$$

Here the spin–orbit coefficient is $M\xi=V'/(2Mc^2r)$. The derivative terms, however, combine to $-\tfrac12M(P'/M)'$, which is symmetric under the weight $dr/M$. That weight turns $M\xi$ back into $\xi$ in a matrix element.

**The boundary conditions.** Near the nucleus $M\to Z/(2c^2r)$ and $M'/M\to-1/r$. Insert $P\propto r^\gamma$ into (2) with $\kappa=-1-2\lambda$. The terms in $r^{\gamma-2}$ cancel if

$$\gamma^2=l(l+1)+1+2\lambda-\frac{Z^2}{c^2}.\tag{9}$$

At the physical values of $\lambda$ this is $\kappa^2-Z^2/c^2$, which is positive for $Z<c$. It is linear in $\lambda$ and hence positive between them. We take the positive root, for which $\int VP^2dr$ converges. Because $\xi\to2c^2/(Zr)$, the integral in (5) converges too. At large $r$ we take the exponentially decaying solution.

**A first-order pair for any $\lambda$.** Define $q=(P'-P/r)/(2Mc)$. Differentiating $q$ and using (8) gives

$$P'=\frac Pr+2Mc\,q,\qquad q'=-\frac qr+\frac1c\Big[\frac{l(l+1)}{2Mr^2}+V+\lambda\xi-E\Big]P.\tag{10}$$

At $\lambda=0$ this is the Koelling–Harmon pair, which contains no derivative of $V$. Near the origin $q$ vanishes as $r^\gamma$ or faster.

**The splitting from a Wronskian.** The operator in (8) contains its own eigenvalue through $M$, so a shift of $E$ changes the operator as well. To include this, treat $\lambda$ as continuous. Compare a solution $(P,q,E)$ of (10) with the solution $(P_0,q_0,E_0)$ at $\lambda=0$, and form $W=c\,(P_0q-q_0P)$. In $W'$ the terms in $1/r$ and in $V$ cancel, leaving

$$W'=2c^2(M_0-M)\,q_0q+\Big[\frac{l(l+1)}{2r^2}\Big(\frac1M-\frac1{M_0}\Big)+\lambda\xi-(E-E_0)\Big]P_0P.$$

Now use $M-M_0=(E-E_0)/2c^2$ and integrate. The boundary conditions make $W$ vanish at both ends, so

$$(E-E_0)\int_0^\infty\Big[P_0P+q_0q+\frac{l(l+1)P_0P}{4c^2M_0Mr^2}\Big]dr=\lambda\int_0^\infty\xi P_0P\,dr.\tag{11}$$

Follow one level as $\lambda\to0$. The integral on the left tends to $N$ of (6), and therefore $E-E_0=\lambda\langle\xi\rangle$ to first order. Since $\lambda_+-\lambda_-=l+\tfrac12$, equation (5) follows.

**Which overlap vanishes.** Apply (11) to two scalar solutions of the same $l$ and different energies. The right side is zero, so the three-term integral on the left vanishes. This integral takes the place of $\int P_0P\,dr$ in the orthogonality relation.

## Route 2: a stationary functional and a spin trace

**The starting point.** This route uses neither the radial pair (7) nor the action of $\boldsymbol\sigma\cdot\hat{\mathbf r}$ on spinor harmonics. Consider

$$L=\int\Big[(V-E)|\varphi|^2+2c\,\mathrm{Re}\big(\chi^\dagger\boldsymbol\sigma\cdot\mathbf p\,\varphi\big)-2Mc^2|\chi|^2\Big]d^3r.$$

Admit spinors that decay exponentially and are $O(r^{\gamma-1})$ at the origin for some $\gamma>0$, with gradients $O(r^{\gamma-2})$. Variation of $\varphi^\dagger$ gives the first of equations (1), and variation of $\chi^\dagger$ gives the second.

**The lower spinor drops out by completing a square.** The terms that contain $\chi$ equal

$$\frac{|\boldsymbol\sigma\cdot\mathbf p\,\varphi|^2}{2M}-2Mc^2\Big|\chi-\frac{\boldsymbol\sigma\cdot\mathbf p\,\varphi}{2Mc}\Big|^2.$$

Because $M>0$, the functional has its maximum over $\chi$ where the square vanishes. The value there is

$$F[\varphi;E]=\int\Big[\frac{|\boldsymbol\sigma\cdot\mathbf p\,\varphi|^2}{2M}+(V-E)|\varphi|^2\Big]d^3r.$$

A bound state makes $F$ stationary in $\varphi$. As $F$ is quadratic, stationarity under a rescaling of $\varphi$ requires $F=0$ at the solution.

**Spin separates before any angle is introduced.** Put $w=1/(2M)$ and sum over repeated Cartesian indices. From $\sigma_a\sigma_b=\delta_{ab}+i\epsilon_{abk}\sigma_k$,

$$|\boldsymbol\sigma\cdot\mathbf p\,\varphi|^2=|\nabla\varphi|^2+i\epsilon_{abk}\,(\partial_a\varphi^\dagger)\,\sigma_k\,\partial_b\varphi.$$

Multiply by $w$ and integrate the second term by parts in the coordinate $a$. The piece with $\partial_a\partial_b\varphi$ vanishes against the antisymmetric symbol. Since $w\propto r$ near the nucleus, the surface term on a small sphere is $O(r^{2\gamma})$ and vanishes too. What is left is

$$-i\epsilon_{abk}\int(\partial_aw)\,\varphi^\dagger\sigma_k\partial_b\varphi\,d^3r=\int\varphi^\dagger\,\boldsymbol\sigma\cdot(\nabla w\times\mathbf p)\,\varphi\,d^3r.$$

**Where the $M^2$ comes from.** The gradient of $w$ is $\nabla V/(4M^2c^2)$. For a spherical potential $\nabla V=V'\mathbf r/r$, so $\boldsymbol\sigma\cdot(\nabla w\times\mathbf p)=\xi\,\mathbf l\cdot\mathbf s$ with $\xi$ as in (4). Thus

$$F=\int\Big[\frac{|\nabla\varphi|^2}{2M}+(V-E)|\varphi|^2+\xi\,\varphi^\dagger\,\mathbf l\cdot\mathbf s\,\varphi\Big]d^3r.\tag{12}$$

**The shell average is a trace.** Give all $2(2l+1)$ states of a shell the same radial factor $P/r$ and the same $E$. The first two terms of (12) then have the same value for each state. The third sums to a multiple of $\mathrm{tr}(\mathbf l\cdot\mathbf s)=\sum_a\mathrm{tr}\,l_a\,\mathrm{tr}\,s_a=0$. The shell average of $F$ is therefore its spin-free part, in any orthonormal basis of the shell.

**Reduction to one dimension.** The identity $2\,\mathbf l\cdot\mathbf s=\mathbf j^2-\mathbf l^2-\mathbf s^2$ gives the eigenvalues $\lambda=l/2$ and $\lambda=-(l+1)/2$ for $j=l\pm\tfrac12$. Equation (12) has no cross terms between different $l$, $j$ or $m$, so each channel can be varied separately. With a normalised spin-angular factor, the angular gradient contributes $l(l+1)P^2/r^2$. The radial gradient contributes $D^2$, where $D=r(P/r)'=P'-P/r$. Hence

$$F_\lambda=\int_0^\infty\Big[\frac{D^2+l(l+1)P^2/r^2}{2M}+(V-E+\lambda\xi)P^2\Big]dr,\tag{13}$$

and the shell average is $F_0$.

**The Euler–Lagrange equation.** The derivative of the integrand with respect to $P'$ is $D/M$. Equating its $r$-derivative to the derivative with respect to $P$ gives

$$\Big(\frac DM\Big)'=-\frac D{Mr}+\frac{l(l+1)}{Mr^2}P+2(V-E+\lambda\xi)P.$$

Use $D'+D/r=P''$, multiply by $M$ and insert $M\xi=-M'/(Mr)$:

$$P''-\frac{l(l+1)}{r^2}P-\frac{M'}M\Big(P'-\frac{1+2\lambda}rP\Big)=2M(V-E)P.$$

For $\lambda=0$ this is (3). For the two eigenvalues of $\mathbf l\cdot\mathbf s$, the number $-(1+2\lambda)$ is $-l-1$ or $l$, and the equation is (2). The $-P/r$ of the scalar equation has come from differentiating $P/r$, and $\bar\kappa=-1$ restates the vanishing trace.

**The splitting from stationarity.** Along a family of solutions, $F_\lambda[P_\lambda;E(\lambda)]=0$. Differentiate with respect to $\lambda$. The change of $P_\lambda$ contributes nothing, because $F_\lambda$ is stationary, so

$$\frac{\partial F_\lambda}{\partial\lambda}+\frac{\partial F_\lambda}{\partial E}\,\frac{dE}{d\lambda}=0.$$

At $\lambda=0$ the first term is $\int\xi_0P_0^2dr$. From $\partial w/\partial E=-1/(4M^2c^2)$ one finds $\partial F_0/\partial E=-N$, with $N$ as in (6). Thus $dE/d\lambda=\langle\xi\rangle$. The two eigenvalues of $\mathbf l\cdot\mathbf s$ differ by $l+\tfrac12$, which gives (5) again.

**What $N$ counts.** At the maximum, $|\chi|^2=|\boldsymbol\sigma\cdot\mathbf p\,\varphi|^2/(4M^2c^2)$. The spin trace replaces the numerator by $|\nabla\varphi|^2$. So $N$ is the shell average of the four-component norm $\int(|\varphi|^2+|\chi|^2)\,d^3r$, and it exceeds $\int P_0^2dr$.

## What each route assumes

**Both routes.** Both start from the one-electron equation (1) with a local potential, which makes $1/M$ a multiplying function. Both hold $V$ fixed as $\lambda$ varies, so (5) is a difference of orbital energies in one potential. Both take the level and its radial function to depend smoothly on $\lambda$. Neither expands in $1/c$.

**Route 1.** Spherical symmetry is needed at the first step, to separate the angles. The elimination needs $M\ne0$ and makes no use of its sign. The weights $2j+1$ enter as a definition of the scalar equation. The splitting needs $W$ to vanish at both ends, which the positive root of (9) and the decay at infinity secure.

**Route 2.** The spinors must belong to the stated class, so that the integrals converge and the surface terms vanish. The sign $M>0$ makes the stationary point in $\chi$ a maximum. The scalar problem is defined by the spin trace. Spherical symmetry first enters at (12). Without it, and provided the surface terms still vanish, varying $F$ gives

$$\Big[\mathbf p\cdot\frac1{2M}\mathbf p+V+\frac{\mathbf s\cdot(\nabla V\times\mathbf p)}{2M^2c^2}\Big]\varphi=E\varphi,$$

whose first two terms are the scalar operator for a potential of any shape.

**Averaging the equation and averaging the energies.** Write $E(\lambda)=E_0+\lambda\langle\xi\rangle+b\lambda^2+\dots$. The weighted mean of $\lambda$ is zero and that of $\lambda^2$ is $l(l+1)/4$. Through second order, the weighted mean $\bar E$ of the two Dirac levels and their separation $\Delta$ are

$$\bar E=E_0+\frac{l(l+1)}4\,b,\qquad\Delta=\big(l+\tfrac12\big)\Big(\langle\xi\rangle-\frac b2\Big).$$

The scalar energy thus equals the centre of gravity through first order in the spin–orbit term.

## The premises applied to a 5d shell with the nuclear charge of gold

**The Hartree–Fock–Slater potential.** For a spherical electron density $\rho$,

$$V=-\frac Zr+\int\frac{\rho(r_1)}{|\mathbf r-\mathbf r_1|}\,d^3r_1-\frac32\Big(\frac{3\rho}{\pi}\Big)^{1/3}.$$

The exchange term is local and spherical. With at most $Z$ electrons the second term is at most $Z/r$, so $V\le0$. Both routes apply with $\rho$ held fixed. For a $d$ shell, $\kappa=-3$ has six states and $\lambda=1$, while $\kappa=2$ has four states and $\lambda=-\tfrac32$. Equation (5) becomes $\Delta^{(1)}=\tfrac52\langle\xi\rangle$.

**A model for the numbers.** In place of the self-consistent potential take

$$V=-\frac1r\Big[1+\frac{Z-1}{(1+r/d)^2}\Big],$$

with $Z$ = 79 and an assumed screening length $d$ of 0.35 bohr. By (9), the scalar function starts with the exponent 2.58, between 1.92 for $j=\tfrac32$ and 2.94 for $j=\tfrac52$. The 5d level is the third level of $l=2$. It is found by discretising (13) on a grid uniform in $\ln r$ and iterating until the energy in $M$ equals the eigenvalue. The values below belong to this model.

| Quantity | Value |
|---|---|
| Scalar energy $E_0$, from (3) | −15.80 eV |
| $E_{5/2}$, from (2) | −15.31 eV |
| $E_{3/2}$, from (2) | −16.60 eV |
| $N-1$ for $\int P_0^2dr=1$ | 1.7 × 10⁻⁴ |
| $\langle\xi\rangle$, from (5) | 0.506 eV |
| First-order splitting $\tfrac52\langle\xi\rangle$ | 1.26 eV |
| Full splitting $E_{5/2}-E_{3/2}$ | 1.29 eV |
| $\bar E-E_0$ | −26 meV |

**Reading the table.** The model has $V'>0$, so $\xi>0$ and the $j=\tfrac52$ level lies above the $j=\tfrac32$ level. The ratio of the first-order splitting to the full one is 0.981. Its departure from unity and the offset $\bar E-E_0$ both come from the terms of second and higher order in $\lambda$.